# Thomas-Fermi field penetration in a 3 nm low-k capacitor: test program

```python
# Result under test: a capacitor with insulator thickness d and permittivity k,
# between thick Thomas-Fermi metals (screening length lam, background eps_b), has
#     C / C0 = 1 / (1 + 2 k lam / (eps_b d)),   C0 = eps0 k / d.
# Lengths are in nm and potentials in V; D/eps0 is then in V/nm.
# The jellium part, which sizes electron spill-out, uses Hartree atomic units.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

d, k, lam, eps_b = 3.0, 2.5, 0.05, 1.0
bias, temperature = 0.6, 378.0
breakdown_rough = 5.0              # MV/cm, rough typical value
barrier, mass_ratio = 3.0, 0.5     # eV and electron masses, rough typical values
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
hartree = sc.physical_constants["Hartree energy in eV"][0]

# Free-electron metal that has this screening length
kF = np.pi / (4 * (lam / a0) ** 2)
n0 = kF ** 3 / (3 * np.pi ** 2)
rs = (3 / (4 * np.pi * n0)) ** (1 / 3)
EF = 0.5 * kF ** 2 * hartree


def density_si(mu_ev):
    return (2 * sc.m_e * mu_ev * sc.e) ** 1.5 / (3 * np.pi ** 2 * sc.hbar ** 3)


dos = (density_si(EF + 1e-3) - density_si(EF - 1e-3)) / 2e-3   # 1/(m^3 eV)
lam_from_dos = np.sqrt(sc.epsilon_0 / (sc.e * dos)) * 1e9
assert abs(lam_from_dos / lam - 1) < 1e-6


def solve_capacitor(V, d, k, lam_l, lam_r, eb, h=0.002):
    """Nonlinear Thomas-Fermi + Poisson, finite volumes, Newton iteration."""
    nl, nd, nr = round(20 * lam_l / h), round(d / h), round(20 * lam_r / h)
    perm = np.r_[np.full(nl, eb), np.full(nd, k), np.full(nr, eb)]
    screen = np.r_[np.full(nl, eb / lam_l ** 2), np.zeros(nd),
                   np.full(nr, eb / lam_r ** 2)]
    level = np.r_[np.full(nl, V / 2), np.linspace(V / 2, -V / 2, nd),
                  np.full(nr, -V / 2)]
    phi = level.copy()
    face = 2 / (h / perm[:-1] + h / perm[1:])
    for _ in range(12):
        u = phi - level
        flux = -face * np.diff(phi)
        source = -screen * (2 * EF / 3) * ((1 + u / EF) ** 1.5 - 1)
        residual = np.r_[0, flux] - np.r_[flux, 0] + h * source
        band = np.zeros((3, len(phi)))
        band[0, 1:] = face
        band[2, :-1] = face
        band[1] = (-np.r_[0, face] - np.r_[face, 0]
                   - h * screen * np.sqrt(1 + u / EF))
        phi = phi - solve_banded((1, 1), band, residual)
    u = phi - level
    flux = -face * np.diff(phi)
    D = flux[nl + nd // 2]
    source = -screen * (2 * EF / 3) * ((1 + u / EF) ** 1.5 - 1)
    depth = (nl - np.arange(nl) - 0.5) * h
    centroid = np.sum(depth * source[:nl]) / np.sum(source[:nl])
    drop_left = V / 2 - (phi[nl - 1] - D * h / (2 * eb))
    field_energy = 0.5 * np.sum(flux ** 2 / face) - 0.5 * D ** 2 * d / k
    filling_energy = 0.5 * h * np.sum(screen * u ** 2)
    return D, centroid, drop_left, field_energy, filling_energy


ratio = 1 / (1 + 2 * k * lam / (eps_b * d))
D1, centroid, drop1, e_field, e_fill = solve_capacitor(1e-3, d, k, lam, lam, eps_b)
ratio_num = D1 / 1e-3 * d / k
assert abs(ratio_num / ratio - 1) < 1e-4          # grid error is near 1e-5
assert abs(centroid / lam - 1) < 2e-3
assert abs(drop1 / (D1 * lam) - 1) < 2e-3
assert abs(e_field / (0.5 * D1 ** 2 * lam) - 1) < 3e-3
assert abs(e_fill / (0.5 * D1 ** 2 * lam) - 1) < 3e-3
total_energy = 0.5 * D1 ** 2 * d / k + e_field + e_fill
assert abs(total_energy / (0.5 * D1 * 1e-3) - 1) < 3e-4
# Unequal electrodes with another background permittivity
D2 = solve_capacitor(1e-3, 1.5, 4.0, 0.07, 0.10, 2.0)[0]
series2 = 1 / (1.5 / 4.0 + 0.07 / 2.0 + 0.10 / 2.0)
assert abs(D2 / 1e-3 / series2 - 1) < 1e-4

# Working point and screening nonlinearity
to_uF = sc.epsilon_0 * 1e9 * 100                 # eps0/nm in uF/cm^2
C0 = to_uF * k / d
C = C0 * ratio
D = ratio * k / d * bias
field_ins = D / k
drop = D * lam / eps_b
D_bias = solve_capacitor(bias, d, k, lam, lam, eps_b)[0]
nonlinear = (D_bias / bias) / (D1 / 1e-3) - 1
assert abs(nonlinear) < 1e-3

# Thermal change of the screening length at fixed electron density
t = sc.k * temperature / sc.e / EF
s = np.linspace(-35, 35, 7001)
weight = (s[1] - s[0]) / (4 * np.cosh(s / 2) ** 2)
mu = brentq(lambda m: np.sum(weight * (m + t * s) ** 1.5) - 1, 0.9, 1.1,
            xtol=1e-14)
thermal = np.sum(weight * np.sqrt(mu + t * s)) ** -0.5 - 1
assert 0 < thermal < 1e-3

# Direct tunnelling: WKB transmission and thermal supply function
kT = sc.k * temperature / sc.e
V_ins = field_ins * d
E = np.linspace(-6.0, barrier - V_ins - 1e-6, 20001)
high, low = barrier - E, barrier - V_ins - E
root_integral = 2 * d * 1e-9 / (3 * V_ins) * (high ** 1.5 - low ** 1.5)
transmission = np.exp(-2 * np.sqrt(2 * mass_ratio * sc.m_e * sc.e)
                      / sc.hbar * root_integral)
supply = np.logaddexp(0, -E / kT) - np.logaddexp(0, -(E + bias) / kT)
prefactor = sc.e * sc.m_e * kT * sc.e ** 2 / (2 * np.pi ** 2 * sc.hbar ** 3)
J = prefactor * np.sum(transmission * supply) * (E[1] - E[0]) * 1e-4   # A/cm^2
leak_time = C * bias * 1e-6 / J


def vxc(n):
    """LDA exchange with Wigner correlation."""
    n = np.maximum(n, 1e-14)
    r = (3 / (4 * np.pi * n)) ** (1 / 3)
    return (-(3 * n / np.pi) ** (1 / 3) - 0.44 / (r + 7.8)
            - 0.44 * r / (3 * (r + 7.8) ** 2))


def jellium_plane(L, dx, F=1e-3):
    """Kohn-Sham slab in field F: charge plane outside the edge, screening."""
    m = 2 * round((L / 2 + 12) / dx)
    z = (np.arange(m) - (m - 1) / 2) * dx
    inside = np.abs(z) < L / 2
    coulomb = -2 * np.pi * dx * np.abs(z[:, None] - z[None, :])
    v = -0.5 * inside
    hist_v, hist_r = [], []
    beta = 0.05
    for it in range(600):
        e, psi = eigh_tridiagonal(1 / dx ** 2 + v, np.full(m - 1, -0.5 / dx ** 2),
                                  select="i", select_range=(0, 11))
        # two-dimensional subbands: each holds (mu - e)/pi electrons per area
        fermi = np.min((np.pi * n0 * L + np.cumsum(e)) / np.arange(1, 13))
        n = psi ** 2 @ np.maximum(fermi - e, 0) / (np.pi * dx)
        r = coulomb @ (n - n0 * inside) + vxc(n) + F * z - v
        if np.max(np.abs(r)) < 1e-7:
            break
        hist_v, hist_r = (hist_v + [v])[-9:], (hist_r + [r])[-9:]
        step = beta * r
        if it >= 20:                              # Anderson acceleration
            dv = np.diff(np.array(hist_v), axis=0).T
            dr = np.diff(np.array(hist_r), axis=0).T
            gamma = np.linalg.lstsq(dr, r, rcond=None)[0]
            step = step - (dv + beta * dr) @ gamma
        v = v + step
    assert np.max(np.abs(r)) < 1e-7, "jellium slab not converged"
    polarizability = -np.sum(z * n) * dx / F
    odd = (n[::-1] - n) / 2
    screening = np.sum(odd[z > 0]) * dx * 4 * np.pi / F
    # a perfect conductor of thickness w has polarizability w/(4 pi) per area
    return (4 * np.pi * polarizability - L) / 2, screening


slabs = np.array([jellium_plane(L, 0.15) for L in (15.0, 15.9, 16.8, 17.7)])
x0 = slabs[:, 0].mean() * a0
coarse = jellium_plane(15.0, 0.25)[0]
assert np.all(slabs[:, 0] > 0)                    # effective plane lies outside the edge
assert np.max(np.abs(slabs[:, 1] - 1)) < 0.1      # each face screens the field
assert abs(coarse - slabs[0, 0]) < 0.1
spill_ratio = d / (d - 2 * x0)

print(f"insulator thickness d = {d:.1f} nm, k = {k:.1f}")
print(f"screening length = {lam:.3f} nm, background = {eps_b:.1f}")
print(f"2 k lam/(eps_b d) = {2*k*lam/(eps_b*d):.5f}")
print(f"added equivalent insulator = {2*k*lam/eps_b:.3f} nm")
print(f"C/C0 formula = {ratio:.6f}")
print(f"C/C0 numerical Poisson = {ratio_num:.6f}")
print(f"capacitance reduction = {100*(1-ratio):.3f} percent")
print(f"C0 = {C0:.4f} uF/cm2")
print(f"C = {C:.4f} uF/cm2")
print(f"wrong, one electrode only: {100*(1-1/(1+k*lam/d)):.2f} percent")
print(f"wrong, k inside metal: {100*(1-1/(1+2*lam/d)):.2f} percent")
print(f"numerical charge centroid depth = {centroid:.5f} nm")
print(f"electrode field energy share = {100*e_field/total_energy:.3f} percent")
print(f"electrode filling energy share = {100*e_fill/total_energy:.3f} percent")
print(f"unequal test C/eps0: numerical {D2/1e-3:.5f}, series {series2:.5f} 1/nm")
print(f"free-electron rs = {rs:.3f} bohr")
print(f"Fermi wave number = {kF:.4f} 1/bohr")
print(f"Fermi energy = {EF:.2f} eV")
print(f"density of states = {dos*1e-27:.2f} 1/(nm3 eV)")
print(f"bias = {bias:.2f} V, temperature = {temperature:.0f} K")
print(f"charge = {C*bias:.4f} uC/cm2")
print(f"insulator field = {field_ins*10:.3f} MV/cm")
print(f"field at metal surface, inside = {D/eps_b*10:.3f} MV/cm")
print(f"drop in insulator = {V_ins:.4f} V")
print(f"drop in each electrode = {drop:.4f} V")
print(f"drop/Fermi energy = {drop/EF:.5f}")
print(f"relative C change by nonlinearity = {nonlinear:.2e}")
print(f"relative thermal change of lam = {thermal:.2e}")
print(f"rough breakdown field = {breakdown_rough:.1f} MV/cm")
print(f"field/breakdown = {field_ins*10/breakdown_rough:.2f}")
print(f"rough barrier = {barrier:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"tunnel current estimate = {J:.1e} A/cm2")
print(f"charge/tunnel current = {leak_time:.1e} s")
print("jellium planes outside edge (bohr): "
      + ", ".join(f"{x:.3f}" for x in slabs[:, 0]))
print("jellium face charge/(F/4pi): "
      + ", ".join(f"{x:.3f}" for x in slabs[:, 1]))
print(f"coarse-grid plane, first slab = {coarse:.3f} bohr")
print(f"mean jellium plane outside edge = {x0:.4f} nm")
print(f"C/C0 with vacuum-jellium plane = {spill_ratio:.4f}")
print(f"spill-out estimate of C change = {100*(spill_ratio-1):+.2f} percent")
print("checks complete")
```

Running it gives:

```
insulator thickness d = 3.0 nm, k = 2.5
screening length = 0.050 nm, background = 1.0
2 k lam/(eps_b d) = 0.08333
added equivalent insulator = 0.250 nm
C/C0 formula = 0.923077
C/C0 numerical Poisson = 0.923063
capacitance reduction = 7.692 percent
C0 = 0.7378 uF/cm2
C = 0.6811 uF/cm2
wrong, one electrode only: 4.00 percent
wrong, k inside metal: 3.23 percent
numerical charge centroid depth = 0.05001 nm
electrode field energy share = 3.848 percent
electrode filling energy share = 3.845 percent
unequal test C/eps0: numerical 2.17388, series 2.17391 1/nm
free-electron rs = 2.182 bohr
Fermi wave number = 0.8797 1/bohr
Fermi energy = 10.53 eV
density of states = 22.11 1/(nm3 eV)
bias = 0.60 V, temperature = 378 K
charge = 0.4087 uC/cm2
insulator field = 1.846 MV/cm
field at metal surface, inside = 4.615 MV/cm
drop in insulator = 0.5538 V
drop in each electrode = 0.0231 V
drop/Fermi energy = 0.00219
relative C change by nonlinearity = -1.03e-08
relative thermal change of lam = 3.94e-06
rough breakdown field = 5.0 MV/cm
field/breakdown = 0.37
rough barrier = 3.0 eV, mass = 0.5 m_e
tunnel current estimate = 1.1e-07 A/cm2
charge/tunnel current = 3.6e+00 s
jellium planes outside edge (bohr): 1.627, 1.555, 1.439, 1.413
jellium face charge/(F/4pi): 0.996, 1.011, 1.021, 1.024
coarse-grid plane, first slab = 1.621 bohr
mean jellium plane outside edge = 0.0798 nm
C/C0 with vacuum-jellium plane = 1.0562
spill-out estimate of C change = +5.62 percent
checks complete
```
